# Interaction of dilatation centres in a weakly anisotropic cubic crystal: a program that tests the result

```python
"""
Result under test: two dilatation centres in a weakly anisotropic cubic crystal
interact at separation r with the energy
    E = 15 P1 P2 d / (8 pi M^2) * K / r^3,   K = (x^4+y^4+z^4)/r^4 - 3/5,
    d = C11 - C12 - 2 C44,   M = C12 + 2 C44,   first order in d.
P1, P2: strengths of the isotropic force dipoles (positive = pushes outward).
C11, C12, C44: cubic elastic moduli.  Hartree atomic units throughout.
Independent road: each centre is made of three pairs of opposite point forces,
and their energy is summed with the Green tensor of the full anisotropic medium.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.special import spherical_jn, eval_legendre

rng = np.random.default_rng(7)


def stiffness(c12, c44, d):
    """Full fourth-rank tensor, filled entry by entry from C11, C12, C44."""
    c = np.zeros((3, 3, 3, 3))
    for i in range(3):
        c[i, i, i, i] = c12 + 2 * c44 + d
        for j in range(3):
            if i != j:
                c[i, i, j, j] = c12
                c[i, j, i, j] = c[i, j, j, i] = c44
    return c


def christoffel(c, n):
    return np.einsum('ijkl,...j,...l->...ik', c, n, n)


def green(c, vec, points=64):
    """Static Green tensor: mean of inverse Christoffel matrix on a ring."""
    dist = np.linalg.norm(vec, axis=-1, keepdims=True)
    axis = vec / dist
    helper = np.eye(3)[np.argmin(np.abs(axis), axis=-1)]
    e1 = np.cross(axis, helper)
    e1 /= np.linalg.norm(e1, axis=-1, keepdims=True)
    e2 = np.cross(axis, e1)
    phi = np.arange(points) * np.pi / points
    ring = (e1[..., None, :] * np.cos(phi)[:, None]
            + e2[..., None, :] * np.sin(phi)[:, None])
    mean = np.linalg.inv(christoffel(c, ring)).mean(axis=-3)
    return mean / (4 * np.pi * dist[..., None])


def point_force_energy(c, sep, p1, p2):
    """Energy of two centres built of force pairs, pair length -> 0."""
    sep = np.atleast_2d(sep)
    unit = np.vstack([np.eye(3), -np.eye(3)])
    size = np.linalg.norm(sep[0])
    values = []
    for length in (0.004 * size, 0.002 * size):
        shift = 0.5 * length * (unit[None, :, :] - unit[:, None, :])
        g = green(c, sep[:, None, None, :] + shift)
        total = np.einsum('ai,nabij,bj->n', unit, g, unit)
        values.append(-p1 * p2 * total / length**2)
    return (4 * values[1] - values[0]) / 3


def kernel(n):
    return np.sum(n**4, axis=-1) / np.sum(n**2, axis=-1)**2 - 0.6


def first_order_energy(c12, c44, d, sep, p1, p2):
    m = c12 + 2 * c44
    r = np.linalg.norm(sep, axis=-1)
    return 15 * p1 * p2 * d / (8 * np.pi * m**2) * kernel(sep) / r**3


def young_modulus(c, n):
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    voigt = np.array([[c[i, j, k, l] for k, l in pairs] for i, j in pairs])
    stress = np.array([n[i] * n[j] for i, j in pairs])
    return 1 / (stress @ np.linalg.solve(voigt, stress))


# Model parameters (chosen, round)
C12, C44, D = 0.0030, 0.0020, -0.0002
P, R = 0.2, 20.0
M = C12 + 2 * C44
C11 = M + D
special = np.array([[1., 0, 0], [1, 1, 0], [1, 1, 1]])
special /= np.linalg.norm(special, axis=1)[:, None]
random_dirs = rng.normal(size=(40, 3))
random_dirs /= np.linalg.norm(random_dirs, axis=1)[:, None]
dirs = np.vstack([special, random_dirs])
iso = stiffness(C12, C44, 0.0)
scale = P**2 / (M * R**3)

# Interaction energy from the minimum of an elastic energy functional
a = rng.normal(size=(8, 8))
spring = a @ a.T + 8 * np.eye(8)
f1, f2 = rng.normal(size=(2, 8))


def relaxed(force):
    u = np.linalg.solve(spring, force)
    return 0.5 * u @ spring @ u - force @ u


cross_energy = relaxed(f1 + f2) - relaxed(f1) - relaxed(f2)
assert np.isclose(cross_energy, -f1 @ np.linalg.solve(spring, f2), rtol=1e-9)

# Green tensor: closed isotropic form, and equilibrium when anisotropic
n0 = random_dirs[0]
kelvin = ((C12 + 3 * C44) * np.eye(3) + (C12 + C44) * np.outer(n0, n0))
kelvin /= 8 * np.pi * C44 * M * R
assert np.allclose(green(iso, R * n0), kelvin, rtol=1e-9, atol=1e-12)
strong = stiffness(C12, C44, -0.3 * C44)
h = 0.01
second = np.zeros((3, 3, 3, 3))
for j in range(3):
    for l in range(3):
        ej, el = h * np.eye(3)[j], h * np.eye(3)[l]
        second[j, l] = (green(strong, n0 + ej + el) - green(strong, n0 + ej - el)
                        - green(strong, n0 - ej + el)
                        + green(strong, n0 - ej - el)) / (4 * h * h)
residual = np.einsum('ijkl,jlkm->im', strong, second)
size_terms = np.max(np.abs(strong)) * np.max(np.abs(second))
assert np.max(np.abs(residual)) < 0.01 * size_terms  # O(h^2) differences

# Isotropic medium: no interaction at a distance
iso_energy = point_force_energy(iso, R * dirs, P, P)
iso_ratio = np.max(np.abs(iso_energy)) / scale
assert iso_ratio < 1e-6

# First-order response in reciprocal space, and its closed form at any d


def response(d):
    gam = christoffel(stiffness(C12, C44, d), dirs)
    return np.einsum('ni,nij,nj->n', dirs, np.linalg.inv(gam), dirs)


small = 0.002 * C44
slope = (response(small) - response(-small)) / (2 * small)
assert np.allclose(slope, -np.sum(dirs**4, axis=1) / M**2, rtol=1e-4)
s_sum = np.sum(dirs**2 / (C44 - 0.3 * C44 * dirs**2), axis=1)
assert np.allclose(response(-0.3 * C44), s_sum / (1 + (C12 + C44) * s_sum),
                   rtol=1e-10)

# The kernel is a harmonic of degree four; ring averages follow Legendre P4
x, y, z = sp.symbols('x y z', real=True)
poly = x**4 + y**4 + z**4 - sp.Rational(3, 5) * (x**2 + y**2 + z**2)**2
assert sp.expand(sum(sp.diff(poly, v, 2) for v in (x, y, z))) == 0
e1 = np.cross(n0, [1., 0, 0])
e1 /= np.linalg.norm(e1)
e2 = np.cross(n0, e1)
angles = np.arange(32) * 2 * np.pi / 32
for t in (0.0, 0.35, 0.8):
    circle = t * n0 + np.sqrt(1 - t * t) * (np.outer(np.cos(angles), e1)
                                            + np.outer(np.sin(angles), e2))
    assert np.isclose(kernel(circle).mean(), eval_legendre(4, t) * kernel(n0),
                      atol=1e-12)
t_sym = sp.symbols('t')
p4_curv = sp.diff(sp.legendre(4, t_sym), t_sym, 2).subs(t_sym, 0)

# Radial integral of x^2 j4(x) with a soft Gaussian cutoff (0.14 % effect)
grid = np.linspace(0, 600, 240001)
radial = simpson(grid**2 * spherical_jn(4, grid) * np.exp(-1e-4 * grid**2),
                 x=grid)
assert abs(radial / (15 * np.pi / 4) - 1) < 3e-3
assert np.isclose(float(-p4_curv) / (4 * np.pi), 15 / (8 * np.pi))

# Main result: part of the point-force energy that is linear in d
small = 0.005 * C44
linear = 0.5 * (point_force_energy(stiffness(C12, C44, small), R * dirs, P, P)
                - point_force_energy(stiffness(C12, C44, -small), R * dirs, P, P))
formula = first_order_energy(C12, C44, small, R * dirs, P, P)
main_error = np.max(np.abs(linear - formula)) / np.max(np.abs(formula))
assert main_error < 3e-3

# The remaining error is of second order in d


def deviation(d):
    full = point_force_energy(stiffness(C12, C44, d), R * dirs, P, P)
    return np.linalg.norm(full - first_order_energy(C12, C44, d, R * dirs, P, P))


order_ratio = deviation(-0.02 * C44) / deviation(-0.01 * C44)
assert 3.6 < order_ratio < 4.4

# Strongest attraction of like centres lies along the softest direction
for d, expected in ((-0.02 * C44, 0), (0.02 * C44, 2)):
    c = stiffness(C12, C44, d)
    energy = point_force_energy(c, R * dirs, P, P)
    young = [young_modulus(c, n) for n in dirs]
    longitudinal = np.einsum('ni,nij,nj->n', dirs, christoffel(c, dirs), dirs)
    assert np.argmin(energy) == np.argmin(young) == expected
    assert np.argmin(longitudinal) == expected and energy[expected] < 0

# Zero angular mean, also at strong anisotropy
nodes, weights = np.polynomial.legendre.leggauss(24)
upper = nodes > 0
az = (np.arange(6) + 0.5) * np.pi / 24
ct, ph = np.meshgrid(nodes[upper], az, indexing='ij')
st = np.sqrt(1 - ct**2)
sphere = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1).reshape(-1, 3)
w = np.repeat(weights[upper], 6) / 6
e_sphere = point_force_energy(strong, R * sphere, P, P)
rms = np.sqrt(w @ e_sphere**2)
mean_ratio = abs(w @ e_sphere) / rms
assert mean_ratio < 1e-5
assert abs(w @ kernel(sphere)) < 1e-12

# Worked example
to_mev = 1000 * physical_constants['Hartree energy in eV'][0]
c_model = stiffness(C12, C44, D)
approx = first_order_energy(C12, C44, D, R * special, P, P)
full = point_force_energy(c_model, R * special, P, P)
assert approx[0] < 0 and full[0] < 0
names = ('[100]', '[110]', '[111]')
print(f"C11, C12, C44 = {C11:.4f}, {C12:.4f}, {C44:.4f} hartree/bohr^3")
print(f"d = {D:.4f} hartree/bohr^3, M = {M:.4f} hartree/bohr^3")
print(f"d/C44 = {D / C44:.3f}, d/M = {D / M:.4f} (no unit)")
print(f"Zener ratio 2 C44/(C11-C12) = {2 * C44 / (C11 - C12):.4f} (no unit)")
print(f"P = {P:.2f} hartree for each centre, r = {R:.1f} bohr")
print(f"second derivative of P4 at 0 = {float(p4_curv):.2f} (no unit)")
print(f"15/(8 pi) = {15 / (8 * np.pi):.5f} (no unit)")
print(f"radial integral, soft cutoff = {radial:.4f}; "
      f"15 pi/4 = {15 * np.pi / 4:.4f} (no unit)")
amplitude = 15 * P**2 * D / (8 * np.pi * M**2)
print(f"amplitude 15 P^2 d/(8 pi M^2) = {amplitude:.5f} hartree bohr^3")
for name, n, ea, ef in zip(names, special, approx, full):
    print(f"{name}: K = {kernel(n):.5f} (no unit)")
    print(f"  Young modulus = {young_modulus(c_model, n):.6f} hartree/bohr^3")
    print(f"  longitudinal stiffness = {n @ christoffel(c_model, n) @ n:.6f} "
          "hartree/bohr^3")
    print(f"  E first order = {ea:.4e} hartree = {ea * to_mev:.4f} meV")
    print(f"  E full anisotropy = {ef:.4e} hartree = {ef * to_mev:.4f} meV")
print("ratio E(full)/E(first order), no unit, for [100], [110], [111]:")
for factor in (1.0, 0.5, 0.25):
    d = factor * D
    ratio = (point_force_energy(stiffness(C12, C44, d), R * special, P, P)
             / first_order_energy(C12, C44, d, R * special, P, P))
    print(f"  d/C44 = {d / C44:.3f}: " + ", ".join(f"{q:.4f}" for q in ratio))
print(f"isotropic medium: largest |E| M r^3/P^2 = {iso_ratio:.1e} (no unit)")
print(f"linear part against formula: largest error/largest |E| = "
      f"{main_error:.1e} (no unit)")
print(f"error ratio when d is halved = {order_ratio:.3f} (no unit)")
print(f"|angular mean|/rms at d/C44 = -0.3: {mean_ratio:.1e} (no unit)")
print("all assertions hold")
```

Printed output:

```
C11, C12, C44 = 0.0068, 0.0030, 0.0020 hartree/bohr^3
d = -0.0002 hartree/bohr^3, M = 0.0070 hartree/bohr^3
d/C44 = -0.100, d/M = -0.0286 (no unit)
Zener ratio 2 C44/(C11-C12) = 1.0526 (no unit)
P = 0.20 hartree for each centre, r = 20.0 bohr
second derivative of P4 at 0 = -7.50 (no unit)
15/(8 pi) = 0.59683 (no unit)
radial integral, soft cutoff = 11.7645; 15 pi/4 = 11.7810 (no unit)
amplitude 15 P^2 d/(8 pi M^2) = -0.09744 hartree bohr^3
[100]: K = 0.40000 (no unit)
  Young modulus = 0.004963 hartree/bohr^3
  longitudinal stiffness = 0.006800 hartree/bohr^3
  E first order = -4.8721e-06 hartree = -0.1326 meV
  E full anisotropy = -4.9304e-06 hartree = -0.1342 meV
[110]: K = -0.10000 (no unit)
  Young modulus = 0.005131 hartree/bohr^3
  longitudinal stiffness = 0.006900 hartree/bohr^3
  E first order = 1.2180e-06 hartree = 0.0331 meV
  E full anisotropy = 1.3363e-06 hartree = 0.0364 meV
[111]: K = -0.26667 (no unit)
  Young modulus = 0.005189 hartree/bohr^3
  longitudinal stiffness = 0.006933 hartree/bohr^3
  E first order = 3.2481e-06 hartree = 0.0884 meV
  E full anisotropy = 3.4640e-06 hartree = 0.0943 meV
ratio E(full)/E(first order), no unit, for [100], [110], [111]:
  d/C44 = -0.100: 1.0120, 1.0971, 1.0665
  d/C44 = -0.050: 1.0060, 1.0469, 1.0325
  d/C44 = -0.025: 1.0030, 1.0231, 1.0161
isotropic medium: largest |E| M r^3/P^2 = 1.9e-10 (no unit)
linear part against formula: largest error/largest |E| = 4.7e-06 (no unit)
error ratio when d is halved = 4.017 (no unit)
|angular mean|/rms at d/C44 = -0.3: 1.7e-09 (no unit)
all assertions hold
```
